# Shot noise of a resonant double barrier at large bias

Take a resonant tunnelling diode that carries 0.352 mA through two equally transparent barriers. If its electrons are assumed to cross independently and at random, the current noise comes out as 10.6 pA/√Hz. If one notes instead that the resonance transmits perfectly at its centre, and that a perfectly transmitting channel fed by a full reservoir is noiseless, the answer is zero. For independent electrons at zero temperature both are wrong: the noise is 7.5 pA/√Hz, half the random value in power. Without the right factor, a noise budget is off, and a measured noise is misread as a sign of interactions or of an unusual carrier charge.

The factor in question is the Fano factor $F=S/(2eI)$, where $I$ is the mean current and $S$ its one-sided noise density at zero frequency. Let the resonance have energy $E_0$ and partial widths $\Gamma_L,\Gamma_R$, meaning that an electron on it escapes left or right at the rates $\Gamma_L/\hbar$ and $\Gamma_R/\hbar$. With $\Gamma=\Gamma_L+\Gamma_R$, the result is

$$F=\frac{\Gamma_L^2+\Gamma_R^2}{(\Gamma_L+\Gamma_R)^2}. \tag{1}$$

"Large bias" has a precise meaning here. There is a window of energies in which the emitter (left) is full and the collector (right) is empty, and $E_0$ lies inside it, many $\Gamma$ from either edge. A large voltage does not guarantee this: if it pulls the level below the emitter band edge, (1) no longer applies.

Both derivations count electrons. If $N$ electrons cross in a long time $\tau$, the charge variance is $\tau$ times the time integral of the current correlation function, and $S$ is twice that integral. So $S=2e^2\,\mathrm{Var}N/\tau$, while $I=e\langle N\rangle/\tau$, and

$$F=\mathrm{Var}N/\langle N\rangle . \tag{2}$$

## First derivation: coherent waves

**Variance for independent fermions.** Let $\hat N=\sum_{ab}N_{ab}c_a^\dagger c_b$ be the operator for the number transferred, and let state $a$ have occupation $n_a$. The mean is $\sum_a n_aN_{aa}$. In $\langle\hat N^2\rangle$ the pairing of each $c^\dagger$ with its own partner gives the squared mean. The other pairing gives $\langle c_a^\dagger c_a\rangle\langle c_bc_b^\dagger\rangle=n_a(1-n_b)$, so

$$\mathrm{Var}N=\sum_{ab}n_a(1-n_b)|N_{ab}|^2. \tag{3}$$

Noise needs a filled state connected to an empty one.

**The matrix elements.** Use scattering states normalised in energy, each carrying an incident flux $1/h$. In the collector lead, a state incident from the left has outgoing amplitude $t(E)$; one incident from the right has outgoing amplitude $r'(E)$. Integrating the current between them over the time $\tau$ gives

$$N_{LE,RE'}=t^*(E)\,r'(E')\,D(E-E'),\qquad D(\epsilon)=\frac1h\int_0^\tau e^{i\epsilon s/\hbar}ds .$$

The cross term between an outgoing and an incoming wave is proportional to the difference of their wave numbers. It vanishes at $E=E'$ and adds nothing that grows with $\tau$. Doing the integral,

$$|D(\epsilon)|^2=\frac{\sin^2(\epsilon\tau/2\hbar)}{\pi^2\epsilon^2},\qquad \int|D|^2d\epsilon=\frac{1}{\pi^2}\,\frac{\pi\tau}{2\hbar}=\frac{\tau}{h}.$$

For long $\tau$ this is a narrow peak, so $|D|^2\to(\tau/h)\,\delta(\epsilon)$.

Inside the window, left states are full and right states empty. Above it both are empty. Below it both are full or, if the window ends at the emitter band edge, there are no emitter states and nothing is transmitted. None of these regions contributes to (3). Pairs that straddle a window edge add at most a term growing as $\ln\tau$, negligible beside $\tau$. With $T=|t|^2$, $|r'|^2=1-T$ and $D(0)=\tau/h$,

$$\frac{\langle N\rangle}{\tau}=\frac1h\int T\,dE,\qquad \frac{\mathrm{Var}N}{\tau}=\frac1h\int T(1-T)\,dE. \tag{4}$$

Spin doubles both and cancels in the ratio:

$$F=1-\frac{\int T^2dE}{\int T\,dE}. \tag{5}$$

**The transmission.** Cut the structure at a point in the well. The right-moving amplitude there, $A$, is what enters plus what returns after one round trip, $A=t_L+r_Lr_RA$. Hence $t=t_Rt_L/(1-r_Lr_R)$. Let the barriers transmit with probabilities $T_L,T_R\ll1$, and write $r_Lr_R=\rho e^{i\phi}$, where

$$\rho=\sqrt{(1-T_L)(1-T_R)}\approx1-\tfrac12(T_L+T_R).$$

Near $\phi=0$,

$$|1-\rho e^{i\phi}|^2=(1-\rho)^2+4\rho\sin^2(\phi/2)\approx\tfrac14(T_L+T_R)^2+\phi^2 .$$

Now put $\phi=(E-E_0)\phi'$ with $\phi'=d\phi/dE$. The delay of a wave packet in one round trip is $\hbar\phi'$, so the escape rate through barrier $i$ is $T_i/(\hbar\phi')$, and $\Gamma_i=T_i/\phi'$. Dividing numerator and denominator by $\phi'^2$,

$$T(E)=\frac{\Gamma_L\Gamma_R}{(E-E_0)^2+\Gamma^2/4}. \tag{6}$$

The peak value is $T(E_0)=4\Gamma_L\Gamma_R/\Gamma^2$, which is 1 for equal widths.

**The integrals.** Substitute $E-E_0=\tfrac12\Gamma\tan u$. Then $T=(4\Gamma_L\Gamma_R/\Gamma^2)\cos^2u$ and $dE=\tfrac12\Gamma\,du/\cos^2u$, with $u$ from $-\pi/2$ to $\pi/2$ for a wide window:

$$\int T\,dE=\frac{2\Gamma_L\Gamma_R}{\Gamma}\int du=\frac{2\pi\Gamma_L\Gamma_R}{\Gamma},$$

$$\int T^2dE=\frac{8\Gamma_L^2\Gamma_R^2}{\Gamma^3}\int\cos^2u\,du=\frac{4\pi\Gamma_L^2\Gamma_R^2}{\Gamma^3}.$$

Their ratio is $2\Gamma_L\Gamma_R/\Gamma^2$, so

$$F=1-\frac{2\Gamma_L\Gamma_R}{\Gamma^2}=\frac{\Gamma_L^2+\Gamma_R^2}{\Gamma^2}=\frac12+\frac{(\Gamma_L-\Gamma_R)^2}{2\Gamma^2}. \tag{7}$$

The last form shows that one half is the minimum, reached at $\Gamma_L=\Gamma_R$. The centre of a symmetric resonance is noiseless, but its flanks, where $T$ lies between 0 and 1, carry current too. When one width is much the smaller, $T$ is small everywhere and $F\to1$.

**A finite window.** If the window extends a distance $a$ to each side of $E_0$, the limits become $\pm\arctan x$ with $x=2a/\Gamma$. The two $u$-integrals are then $2\arctan x$ and $\arctan x+x/(1+x^2)$, which gives

$$F=1-\frac{2\Gamma_L\Gamma_R}{\Gamma^2}\left[1+\frac{x}{(1+x^2)\arctan x}\right]. \tag{8}$$

For $x\to0$ the bracket is 2 and $F=1-T(E_0)$: the "zero noise" estimate of the opening belongs to a single channel with a window much narrower than the resonance and centred on it. In a layered diode the transverse channels shift such a narrow window across the line, so at zero temperature the integrals in (5) run over all energies below the Fermi level: $F$ returns to (1) when the level lies many $\Gamma$ below it, and for equal widths it never falls below about 0.39. For large $x$ the bracket is $1+\Gamma/(\pi a)$, so (1) is approached slowly, as $1/a$.

**A check from the definition.** Consider a chain with hopping energy $J$ and one weakly coupled site between two leads of 200 sites. Start with the left lead full and everything else empty, evolve in time, and compute the growth of the mean and variance of the number on the right. For $\Gamma_L=\Gamma_R=0.1J$ this gives $F=0.4683$, equal to (5) to the digits shown, but below one half.

The band explains the difference. It ends at $\pm2J$, and the widths fall towards its edges as $\sqrt{1-E^2/4J^2}$. To first order,

$$\int T\,dE\approx\Gamma_L\Gamma_R\left[\frac{2\pi}{c\,\Gamma}-\frac1J-\frac1J\right],\qquad c=1-\frac{\Gamma}{4J},$$

where one $1/J$ is the missing tails and the other the falling widths. The factor $c$ arises because the coupling rescales the energy axis. The integral of $T^2$ is concentrated at the centre and changes at this order only by the same factor $1/c$, which cancels in the ratio. Relative to $\int T^2dE$, the mean thus drops by the fraction $\Gamma/(\pi J)$, and $F$ falls by $2\Gamma_L\Gamma_R/(\pi\Gamma J)=0.0318$, to 0.4682. With widths a hundred times smaller, (5) gives 0.4997.

## Second derivation: waiting times

Now forget the waves. The level is either empty or full. While it is empty, an electron enters from the full emitter at the rate $\Gamma_L/\hbar$. While it is full, the electron leaves to the empty collector at the rate $\Gamma_R/\hbar$. It cannot return to the emitter, whose states at this energy are occupied.

A constant rate $\gamma$ gives an exponentially distributed waiting time, with mean $1/\gamma$ and variance $1/\gamma^2$. One transferred electron takes one filling and one emptying, which are independent, so the cycle time has mean and variance

$$\mu=\hbar\left(\frac1{\Gamma_L}+\frac1{\Gamma_R}\right)=\frac{\hbar\Gamma}{\Gamma_L\Gamma_R},\qquad \sigma^2=\hbar^2\left(\frac1{\Gamma_L^2}+\frac1{\Gamma_R^2}\right).$$

To pass from times to counts, note that at least $n$ electrons have crossed by time $\tau$ exactly when the $n$th crossing time $t_n$ is at most $\tau$. For large $n$, $t_n=n\mu+\sigma\sqrt n\,z$, with $z$ a standard normal variable. Set $n=\tau/\mu+y$. The condition $t_n\le\tau$ becomes $z\le-y\mu/(\sigma\sqrt n)$, so the count is normally distributed about $\tau/\mu$ with variance $n\sigma^2/\mu^2$. Therefore

$$F=\frac{\sigma^2}{\mu^2}=\frac{\Gamma_L^2+\Gamma_R^2}{\Gamma_L^2\Gamma_R^2}\cdot\frac{\Gamma_L^2\Gamma_R^2}{\Gamma^2}=\frac{\Gamma_L^2+\Gamma_R^2}{\Gamma^2}. \tag{9}$$

The current $e/\mu=e\Gamma_L\Gamma_R/(\hbar\Gamma)$ also agrees with the first derivation, since $(e/h)(2\pi\Gamma_L\Gamma_R/\Gamma)$ is the same quantity.

The meaning of one half is now plain. A single random step per electron gives Poisson statistics. Two equal random steps in series average out part of the irregularity: the variance doubles, the squared mean quadruples. If one step is much slower, it alone sets the rhythm and $F\to1$.

This road extends easily to one kind of interaction. Suppose the level accepts either spin, but repulsion forbids double occupation. Filling then has two options and the rate $2\Gamma_L/\hbar$, while emptying keeps $\Gamma_R/\hbar$. Replacing $\Gamma_L$ by $2\Gamma_L$ in (9) gives $F=(4\Gamma_L^2+\Gamma_R^2)/(2\Gamma_L+\Gamma_R)^2$, which is $5/9$ for equal widths. The minimum of one half moves to $\Gamma_R=2\Gamma_L$.

## What each derivation assumes

The two share a full emitter, an empty collector and widths that do not vary across the resonance. They differ in the rest.

The wave derivation assumes that the electron keeps its phase over the many round trips that build the resonance, and that electrons do not interact. In return it handles a window of any width, as in (8). The waiting-time derivation needs no phase coherence, but it needs a window much wider than the level, including any broadening by scattering; otherwise constant rates and one-way flow are not justified. At zero temperature it has nothing to say about a narrow window; when the thermal energy far exceeds $\Gamma$, rate equations that allow flow in both directions hold at small bias too.

Agreement in the common regime means that $F=1/2$ is no evidence of coherent tunnelling. What has been shown is agreement of the two limits, fully coherent and fully sequential; the range between them is not treated here.

**Warm emitter.** Let the emitter occupation at the resonance be $f<1$ and the collector remain empty. In (3), left–right pairs give $fT(1-T)$ and left–left pairs give $f(1-f)T^2$, in total $fT-f^2T^2$. Since $f$ hardly varies across a narrow resonance, $F=1-2f\Gamma_L\Gamma_R/\Gamma^2$.

In a layered diode every transverse momentum is a separate channel, so means and variances add. At zero temperature $F$ is unchanged if the widths do not depend on transverse momentum. At temperature $\Theta$, $f$ is replaced by $\langle f^2\rangle/\langle f\rangle$, averaged over transverse energy $sk\Theta$. With $y=(E_F-E_0)/k\Theta$ and $f=1/(1+e^{s-y})$, we have $\int_0^\infty f\,ds=\ln(1+e^y)$. Because $f(1-f)=-df/ds$, the integral of $f^2$ is smaller by $f_0=1/(1+e^{-y})$. Hence

$$\frac{\langle f^2\rangle}{\langle f\rangle}=1-\frac{f_0}{\ln(1+e^y)}. \tag{10}$$

## A GaN/AlN diode

Take a 1.2 nm emitter barrier, a 2.0 nm well, a band offset of 2.0 eV, and masses of 0.20 (well) and 0.30 (barrier) free-electron masses. The emitter Fermi level is 0.10 eV above the band edge, an electron density of $1.3\times10^{19}$ cm⁻³. The bias is taken to drop linearly across the barriers and the well, with flat bands in both contacts. For each collector barrier the bias is reset so that the level stays 0.05 eV above that edge. The widths come from the two halves of the structure separately, through $\Gamma_i=T_i/\phi'$; widths taken from the complex pole of the whole structure differ by up to 0.15%.

| Collector (nm) | $\Gamma_L$ (µeV) | $\Gamma_R$ (µeV) | $F$ | $T(E_0)$ |
|---|---|---|---|---|
| 1.0 | 6.92 | 203.6 | 0.936 | 0.127 |
| 1.2 | 6.92 | 50.5 | 0.788 | 0.424 |
| 1.487 | 6.92 | 6.92 | 0.500 | 1.000 |
| 1.6 | 6.92 | 3.17 | 0.569 | 0.862 |
| 2.0 | 6.92 | 0.205 | 0.944 | 0.112 |

For the 1.6 nm row, (1) gives $(6.92^2+3.17^2)/(10.09)^2=57.9/101.8=0.569$. Integrating the transmission of the whole structure in (5) reproduces every $F$ in the table to within about $10^{-4}$.

Equal barriers of 1.2 nm are far from equal widths: under bias the collector side is about seven times more open. At this fixed level position, and with flat contacts, one half requires a collector barrier of 1.487 nm, a value that whole atomic layers can only approximate.

For the matched structure the bias is 0.415 V and $\Gamma=13.8$ µeV. With both spins, the well has $m/\pi\hbar^2=8.355\times10^{13}$ states per cm² and eV. Those with transverse energy below $E_F-E_0=0.05$ eV face a full emitter and are filled to the fraction $\Gamma_L/\Gamma=\tfrac12$. The well therefore holds $2.09\times10^{12}$ cm⁻², and each electron leaves at the rate $\Gamma_R/\hbar=1.05\times10^{10}$ s⁻¹, so the current density is $1.602\times10^{-19}\times2.09\times10^{12}\times1.05\times10^{10}\approx3.5\times10^3$ A/cm². Over 10 µm² this is 0.352 mA, and $\sqrt{2eIF}=7.5$ pA/√Hz, the figure of the opening. This uses the widths at zero transverse momentum. Because the two masses differ, the widths grow by 4 to 6% towards the largest transverse energy, which raises the current to about 0.364 mA and leaves $F$ at 0.500. With $a=0.05$ eV, (8) lowers $F$ by only $4\times10^{-5}$; the transmission of the whole structure, summed over transverse channels, lowers it by about $8\times10^{-5}$.

**Beside real devices.** Barriers of one to two nanometres are in the range used for GaN/AlN resonant diodes; the offset and masses are rough values, and the widths depend on them exponentially. At 1.487 nm, an offset of 1.8 eV multiplies $\Gamma_L$ by 1.7, $\Gamma_R$ by 1.9 and the current by 1.8. A barrier mass of 0.21, as a two-band estimate suggests this deep in the AlN gap, multiplies them by about 3.8, 5.9 and 4.6, moves the matched thickness to about 1.56 nm and gives $F=0.52$ at 1.487 nm. Five neglected effects matter more than the finite window.

- *Temperature.* At 300 K, with the Fermi level held fixed, $y=1.93$ and (10) gives 0.578, so $F=1-0.578/2=0.71$. At 4.2 K it is 0.504. Letting the widths vary with transverse momentum raises the 300 K value by about 0.004, to 0.715. These values keep the transverse channels separate; if scattering thermalises the electrons in the well before they leave, the 300 K value is 0.68.
- *Charge in the well.* Treat the stored density $n_s$ as a sheet at the well centre, $d_1=2.2$ nm and $d_2=2.49$ nm from the two contacts, with a relative permittivity of about 9.5. It raises the potential at the sheet by $e^2n_sd_1d_2/[\epsilon(d_1+d_2)]$, about 46 meV, and the level, whose wave function spans the well, by about 38 meV, most of its distance from the Fermi level, so the true bias must be higher than quoted. Fluctuations feed back as well. If $n$ electrons are stored and the number of well states facing a full emitter falls as $s_0-\lambda n$, the injection rate is $(\Gamma_L/\hbar)[s_0-(1+\lambda)n]$. This is the rate law of independent levels with $\Gamma_L$ replaced by $(1+\lambda)\Gamma_L$. Here $\lambda$ is the density of states times the level shift per stored density, $8.355\times10^{13}\times0.0464/(2.089\times10^{12})=1.86$, and (1) gives $(2.86^2+1)/3.86^2=0.62$. This is a crude zero-temperature estimate that shifts the level by the full 46 meV and holds the widths fixed. With the shift of 38 meV it is 0.59; if the stored charge is itself spread like the density of the level instead of held in a sheet, the shift is about 35 meV and the estimate 0.585. Both widths also grow as the level rises, and including this, to first order about the uncharged potential, gives about 0.55. All these values treat the contacts as ideal metals. Adding Thomas–Fermi screening lengths to $d_1$ and $d_2$, about 1.5 nm in the emitter and 2 to 4 nm in the collector, raises $\lambda$ for a sheet to about 3.2–3.8, and the estimate at equal, fixed widths from 0.62 to about 0.7.
- *Scattering.* A rough broadening of 5 meV is some 360 times $\Gamma$, so the waiting-time picture is the appropriate one. A Lorentzian of that full width has about 3% of its weight outside $E_0\pm50$ meV, but that figure holds only at zero transverse momentum: channels whose level lies near $E_F$ have the window edge inside the line. A rate model with this line shape and separate channels gives $F\approx0.55$ even at zero temperature.
- *Band bending in the contacts.* At this doping the contacts do not stay flat. A Thomas–Fermi estimate puts about 0.08 V of the bias in the emitter and 0.10 V in the collector. With the level at the same place the total bias hardly changes, but the field in the barriers falls from 0.89 to 0.52 MV/cm. At 1.487 nm the widths become $\Gamma_L\approx14.5$ and $\Gamma_R\approx4.9$ µeV, so $F\approx0.62$. The matched thickness moves to about 1.33 nm, and for equal barriers of 1.2 nm the collector side is about 2.6 times more open instead of seven.
- *Polarization.* The model assumes growth along a nonpolar direction. On a polar axis, a field step of roughly 10 MV/cm between GaN and AlN amounts to 1.2 eV over the thickness of the emitter barrier, about three times the energy supplied by the bias. Part of the step appears as an opposite field in the GaN, so with contacts doped as here the drop across that barrier is nearer 0.9 eV. Equation (1) could still be used, but every width would have to be recalculated.

One half is therefore the value for such a diode when it is cold, its level broadening is very small beside $E_F-E_0$, and filling and emptying balance in the true potential, contacts included. Without charging, balance means equal widths. With charging, in the fixed-width sheet estimate, it means $(1+\lambda)\Gamma_L=\Gamma_R$, reached for flat contacts near a collector barrier of 1.34 nm; charging lowers $F$ whenever $\Gamma_R>\sqrt{1+\lambda}\,\Gamma_L$, for example from 0.79 to 0.60 for equal barriers of 1.2 nm. For the structure with equal widths, room temperature or the charging estimated here gives more noise than one half. The numerical output below writes GL, GR and G for $\Gamma_L$, $\Gamma_R$ and $\Gamma$.

## Calculated quantities

```
Chain test (hopping = 1): GL GR | F dynamics, F scattering, formula with band shift | F at widths/100, formula
  0.10 0.10 | 0.4683 0.4683 0.4682 | 0.4997 0.5000
  0.05 0.15 | 0.6012 0.6012 0.6011 | 0.6248 0.6250
Rate equation GL:GR = 1:3, F = 0.62500; formula 0.62500
Inputs: masses well 0.20, barrier 0.30 m0; offset 2.0 eV
Emitter barrier 1.2 nm, well 2.0 nm
Fermi level 0.10 eV, resonance 0.05 eV above emitter edge
Emitter density at 0 K: 1.28e+19 cm^-3
Collector barrier nm, bias V, GL ueV, GR ueV | F formula, F full 1D, F full 3D, peak T
  1.000 0.3716 6.920 203.645 | 0.9364 0.9364 0.9364 0.1270
  1.200 0.3893 6.921 50.508 | 0.7880 0.7880 0.7879 0.4239
  1.600 0.4247 6.921 3.169 | 0.5691 0.5691 0.5691 0.8617
  2.000 0.4601 6.921 0.205 | 0.9442 0.9442 0.9442 0.1116
  1.487 0.4147 6.921 6.921 | 0.5000 0.5000 0.4999 1.0000
Last row: collector thickness for equal widths; its data follow
Mean field: 0.885 MV/cm
Total width: 13.842 ueV; lifetime hbar/G: 47.55 ps
Current density: 3.519 kA/cm2
Area 10 um2: current 0.3519 mA, noise 7.508 pA/sqrt(Hz)
Full Poisson noise: 10.618 pA/sqrt(Hz)
Finite-window change of F: -4.41e-05
F with thermal emitter: 0.5036 at 4.2 K, 0.7111 at 300 K
Occupation ratio <f^2>/<f> at 300 K: 0.5777
Collector occupation at resonance, 300 K: 7.47e-07
Relative permittivity (rough input): 9.5
Stored well density: 2.089e+12 cm^-2; level shift 46.4 meV
Charging parameter lambda: 1.858; F estimate with charging: 0.6159
Scattering broadening (rough input) 5.0 meV = 361 times G
Polar-growth field step (rough input) 10 MV/cm: 1.20 eV over emitter barrier
```
